Dear Marta,

Your Al-doped TiO2 boundaries can yield three numbers: the enthalpy and entropy of making an oxygen vacancy from the boundary core, and the free aluminium fraction. They also fix the temperature at which the core charge reverses. The readings below are made up for this exercise and rounded as data are. The unknowns come out of them step by step, with their errors.

THE READINGS

The sample is a rutile (001) twist boundary, so the field runs along the c axis in both grains. Let φ be the potential of the grain interior minus that of the core, and let B = −φ. For the Al-doped sample:

T (K)    B (V)
1200    0.36
1300    0.28
1400    0.21
1500    0.15
1600    0.07

Each B has an independent standard error u = 0.01 V. At T₁ = 1200 K the vacancy-depleted layer on one side of the core has width w = 13.4 ± 0.4 nm. Here w means the number of missing vacancies per area divided by their interior concentration.

A second sample with the same kind of core holds a free Nb fraction of 0.01 per Ti site. It gives φ = 0.46 V at 1200 K and φ = 0.36 V at 1800 K. I keep it for a check.

THE POTENTIAL

The premises are these. The core is a source and sink of ions with fixed formation free energies. Defects are dilute. The charged defects are Al on Ti sites (charge −e), Nb on Ti sites (+e), oxygen vacancies (+2e) and titanium vacancies (−4e); electrons and interstitials are left out. "Free" dopant means dopant not bound to a vacancy, and its fraction is taken as independent of temperature.

Let g be the free energy of making a vacancy of charge qe in the interior, with the removed ion placed at a kink site of the core, when core and interior are at the same potential. If y is the site fraction of that vacancy in the interior, equilibrium with the core requires

g + qeφ + kT ln y = 0.

For a crystal MX with a free divalent cation fraction x, the cation vacancies have q = −1 and y = x, so eφ = g₊ + kT ln x.

For Al in TiO2, count charges per formula unit, which has one Ti site and two O sites. In the extrinsic regime the oxygen vacancies balance the aluminium: 4y = x, hence y = x/4. With q = +2,

2eB = g_O + kT ln(x/4).   (1)

For Nb, the titanium vacancies balance the dopant. Again y = x/4, but q = −4:

4eφ = g_Ti + kT ln(x_Nb/4).   (2)

Now write g_O = h − Ts with constant h and s. Equation (1) becomes a straight line,

2eB = h − σT,   σ = s − k ln(x/4).   (3)

At B = 0 there is no field and no core charge. This is the isoelectric temperature,

T_iso = h/σ,   equivalently g_O(T_iso) = −kT_iso ln(x/4).   (4)

Equation (3) shows what the potentials can tell you. They give h, σ and T_iso, but they cannot separate s from x. The width has to do that.

FITTING THE LINE

Write B = B̄ − m(T − T̄), where bars are means over the five readings. Least squares gives B̄ = 0.214 V at T̄ = 1400 K and m = 0.710 mV/K. The sum of squared residuals divided by u² is 1.10, for three degrees of freedom, so the readings are compatible with a straight line. Then

h = 2e(B̄ + mT̄) = 2.42 eV,
σ = 2em = 1.42 meV/K,
T_iso = T̄ + B̄/m = 1701 K.

The reversal lies above your highest reading, so T_iso is an extrapolation.

THE WIDTH GIVES THE FREE ALUMINIUM

Take the aluminium as frozen in a uniform concentration N, while oxygen vacancies remain mobile. Let z be the distance from the core and ψ(z) the potential relative to the interior, so that ψ(0) = B > 0 and ψ vanishes deep in the grain. The vacancy concentration is (N/2)e^(−v) with v = 2eψ/kT. Poisson's equation reads

ε d²ψ/dz² = eN(1 − e^(−v)).

Multiply by dψ/dz and integrate from the interior outwards:

(ε/2)(dψ/dz)² = eN[ψ − (kT/2e)(1 − e^(−v))].

The width is w = ∫(1 − e^(−v))dz. By Poisson's equation this equals ε|dψ/dz|/(eN) taken at the core. Therefore

w² = 2εD/(eN),   D = B − (kT/2e)(1 − e^(−U)),   U = 2eB/kT.   (5)

For U ≫ 1 this tends to the Mott–Schottky width √(2εB/(eN)). For U ≪ 1 it tends to UL, where L = √(εkT/(2e²N)) is the Debye length. The depletion formula belongs to B > 0; when B < 0, vacancies accumulate at the core instead.

At T₁ the fitted line gives B₁ = 0.356 V and U = 6.89. I keep the thermal term in (5), which leaves D = 0.304 V.

For the permittivity I use the compiled static value parallel to c, ε = 170 ε₀ (Crystal data cards). The compiled lattice constants at 295 K are a = 4.59308 Å and c = 2.95889 Å (Burdett 1987). The model assumes that these values also hold at T₁. With two formula units per cell, the volume per Ti site is a²c/2 = 31.2 Å³. Inverting (5),

N = 2εD/(ew²) = 3.18 × 10¹⁹ cm⁻³,
x = Na²c/2 = 0.099 percent.

The bare Mott–Schottky formula would have given 0.116 percent, which is too high because it ignores the thermal term.

Now the entropy can be separated:

s = σ + k ln(x/4) = 8.2 k.

HOW THE ERRORS CARRY THROUGH

Let S = Σ(Tᵢ − T̄)². Because the temperatures are measured from their mean, the errors of B̄ and m are uncorrelated, with variances u²/5 and u²/S. Differentiating h and T_iso,

δh = 2e(δB̄ + T̄δm),
δT_iso = [δB̄ − (T_iso − T̄)δm]/m.

The standard errors follow:

u(h) = 2eu√(1/5 + T̄²/S) = 0.09 eV,
u(T_iso) = (u/m)√(1/5 + (T_iso − T̄)²/S) = 15 K.

Do not compute the second from the separate errors of h and σ as if they were independent. That would give 98 K, more than five times too much. A steeper line raises both h and σ, and most of the change cancels in their ratio.

For x, let G = (1 − e^(−U))/D, which is the derivative of ln D with respect to B. From (5),

δx/x = G[δB̄ + (T̄ − T₁)δm] − 2δw/w.

The width error is independent of the others, so

[u(x)/x]² = G²u²[1/5 + (T̄ − T₁)²/S] + 4[u(w)/w]².

This gives u(x) = 0.006 percent in the same units as x, a relative error of 6.5 percent.

The entropy contains m twice, once through σ and once through x. Collecting the terms before squaring,

u(s)² = k²G²u²/5 + [2e + kG(T̄ − T₁)]²u²/S + 4k²[u(w)/w]²,

so u(s) = 0.8 k. The direct slope term, 2eu/√S, is more than ten times the width term, 2ku(w)/w. To improve s, spread the temperatures or sharpen B; a better width will do little.

I have assigned no error to the permittivity. A fractional error δε/ε would shift x by the same fraction and s by kδε/ε. It would leave h and T_iso untouched.

The inferred parameters of the model are:

h = 2.42 ± 0.09 eV
s = (8.2 ± 0.8) k
x = 0.099 ± 0.006 percent
T_iso = 1701 ± 15 K

WHAT THE NIOBIUM SAMPLE CHECKS

Everything above rests on the extrinsic regime. The Nb readings test it, because (2) turns them into g_Ti = 2.46 eV at 1200 K and 2.37 eV at 1800 K.

The neglected titanium vacancies in the Al-doped interior have the site fraction exp[−(g_Ti + 4eB)/kT]. Divided by x/4, this is their share relative to the aluminium charge. At 1800 K, with B from the fitted line, the share is 0.57 percent. The corresponding share of oxygen vacancies in the Nb-doped interior is 0.24 percent. At 1200 K both are smaller still.

If g_Ti is also linear in T, the logarithm of each share is a constant plus a term in 1/T. It is therefore monotonic, and the two end temperatures bound the whole interval. Both shares stay below one percent, which makes the extrinsic premise self-consistent. Solving the neutrality condition of the Al-doped sample with both vacancies included moves T_iso by less than 1 K.

TWO PREDICTIONS YOU CAN TEST

First, heat the Al-doped sample to 1800 K. The line predicts φ = +0.07 ± 0.01 V. The positive sign means that the core has become negative, as in the Nb-doped sample.

Second, double the free aluminium. By (3), σ falls by k ln 2 while h stays fixed, so

T_iso(2x) = h/(σ − k ln 2) = 1776 K.

This prediction needs the ratio of the two aluminium fractions, but neither x nor s separately. It therefore tests the logarithm in (1) without relying on the permittivity or on the width.

Yours,
Henrik